\section*{Composition and Partial Relaxation of a Cubic Alloy Film from One Diffraction Peak, part 2}

A uniform cubic alloy film A$_{1-x}$B$_x$ lies on a (001) substrate of lattice parameter $a_s$. The problem is to find its composition $x$ and relaxation $R$ from one asymmetric diffraction peak. $Q_x$ and $Q_z$ are the in-plane and normal parts of the scattering vector, with the factor $2\pi$ included, corrected for instrument offset and film tilt. The film is assumed to be strained equally along the two in-plane cubic axes and free of shear, with cell edges $a_\parallel,a_\parallel,a_\perp$. Lengths are in Å and the stiffnesses $C_{11}$, $C_{12}$ in GPa. Primes denote derivatives with respect to $x$.

Strains are measured from the film's own relaxed lattice parameter $a(x)$:
\[
e_\parallel=\frac{a_\parallel-a(x)}{a(x)},\qquad
e_\perp=\frac{a_\perp-a(x)}{a(x)}.
\]
The free surface requires $\sigma_{zz}=C_{11}e_\perp+2C_{12}e_\parallel=0$, so $e_\perp=-D(x)\,e_\parallel$ with $D(x)=2C_{12}(x)/C_{11}(x)$. A coherent film has $a_\parallel=a_s$ and $R=0$; a fully relaxed film has $a_\parallel=a(x)$ and $R=1$.

Multiplied by $a(x)$, the stress condition is
\[
P(x)\equiv C_{11}(x)\,[a_\perp-a(x)]+2C_{12}(x)\,[a_\parallel-a(x)]=0.
\]
For $a=a_A+a_1x$, $C_{11}=p_0+p_1x$ and $2C_{12}=q_0+q_1x$, with $a_1>0$, $u=a_\perp-a_A$ and $v=a_\parallel-a_A$, it becomes $Ax^2+Bx-C=0$, where
\begin{align*}
A&=a_1(p_1+q_1),\\
B&=a_1(p_0+q_0)-p_1u-q_1v,\\
C&=p_0u+q_0v .
\end{align*}
If $P(0)>0$ and $P(1)<0$, this quadratic has exactly one root between 0 and 1.

The example is a 224 peak at $Q_x=3.208$ and $Q_z=4.419\ \text{\AA}^{-1}$, which gives $a_\parallel=5.5398$ Å and $a_\perp=5.6874$ Å. Its model parameters stand for no particular material. As $x$ goes from 0 to 1, $a(x)$ goes from 5.50 to 5.90 Å, $C_{11}$ from 130 to 80 GPa and $C_{12}$ from 50 to 45 GPa. The substrate is pure A, so $a_s=5.50$ Å. The inversion was tested on 72 peaks computed independently from the elastic energy.

\section{Sensitivity, errors and limits}

\textbf{Q.} Before I object further, remind me what is established.

\textbf{A.} The peak $(Q_x,Q_z)$ of reflection $(hkl)$ gives the film cell $a_\parallel=2\pi\sqrt{h^2+k^2}/Q_x$ and $a_\perp=2\pi l/Q_z$. The relaxed film has lattice parameter $a(x)=a_A+a_1x$, and $D=2C_{12}/C_{11}$ is its elastic ratio. Zero normal stress reads
\begin{equation}
P(x)=C_{11}(a_\perp-a)+2C_{12}(a_\parallel-a)=0,
\label{eq:P2}
\end{equation}
which is quadratic in $x$ for linear stiffnesses, and $R=(a_\parallel-a_s)/(a-a_s)$. I shall write $\delta=a_\parallel-a(x)$, so that $a_\perp-a=-D\delta$. In the example $x=0.2997$, $R=0.332$, $D=0.8434$ and $\delta=5.5398-5.6199=-0.0801$ Å.

\textbf{Q.} On a reciprocal-space map, people draw a line along which a film of fixed composition moves as it relaxes. Is it a straight line?

\textbf{A.} It is straight in the plane of $a_\parallel$ and $a_\perp$, where \eqref{eq:P2} gives $a_\perp=(1+D)a-Da_\parallel$ with $a$ and $D$ fixed. In reciprocal space it is curved. At fixed $x$, $da_\perp=-D\,da_\parallel$, and
\begin{align}
dQ_x&=-\frac{2\pi\sqrt{h^2+k^2}}{a_\parallel^2}\,da_\parallel,\\
dQ_z&=-\frac{2\pi l}{a_\perp^2}\,da_\perp=\frac{2\pi l\,D}{a_\perp^2}\,da_\parallel .
\end{align}
Dividing,
\begin{equation}
\left.\frac{dQ_z}{dQ_x}\right|_x=-\frac{l}{\sqrt{h^2+k^2}}\,D\,\frac{a_\parallel^2}{a_\perp^2}.
\end{equation}
The last factor changes along the line, which is the curvature. For our peak the slope is $-1.4142(0.8434)(5.5398/5.6874)^2=-1.132$. At full relaxation the last factor is 1 and the slope is $-1.193$. A chord is therefore a fair guide for the eye here, but the quadratic costs no more effort.

\textbf{Q.} If $D$ varies with composition, those lines are not parallel. Lines that are not parallel meet, and where they meet one peak belongs to two compositions.

\textbf{A.} The objection is sound, so let us find where neighbouring lines meet. There $P$ and its derivative with respect to $x$ vanish together at fixed cell. Define $N=-P'(x)$. Differentiating \eqref{eq:P2},
\begin{equation}
N=(C_{11}+2C_{12})a'-C_{11}'(a_\perp-a)-2C_{12}'\delta .
\end{equation}
Insert $a_\perp-a=-D\delta$. The last two terms become $-(2C_{12}'-DC_{11}')\delta$. Since $2C_{12}=DC_{11}$, we have $2C_{12}'=D'C_{11}+DC_{11}'$, and the bracket is $D'C_{11}$. Hence
\begin{equation}
N=C_{11}(1+D)a'(1-q),\qquad q=\frac{D'\delta}{(1+D)a'} .
\label{eq:N}
\end{equation}
Neighbouring lines meet where $q=1$. With
\begin{equation}
D'=\frac{2(C_{12}'C_{11}-C_{12}C_{11}')}{C_{11}^2}
=\frac{2[-5(115.02)+48.50(50)]}{115.02^2}=0.2797,
\end{equation}
the example has
\begin{equation}
q=\frac{0.2797(-0.0801)}{1.8434(0.40)}=-0.030 .
\end{equation}
To reach $q=1$ at this composition, $\delta$ would have to be $+2.6$ Å, a tensile strain of nearly one half. Lines further apart can meet sooner. Equating $a_\perp=(1+D)a-Da_\parallel$ for this composition and for pure B, where $D=1.125$, gives
\begin{equation}
a_\parallel=\frac{2.125(5.90)-1.8434(5.6199)}{1.125-0.8434}=7.73\ \text{\AA},
\end{equation}
that is $\delta=+2.1$ Å, a tensile strain of 38 percent. This is the nearest meeting with any composition between 0 and 1. Linear elasticity has failed long before either point. The margin is this wide because $a'$ is large here, and at given $D'$ it shrinks in proportion to $a'$.

\textbf{Q.} If $q$ is only three percent, why bother with composition-dependent constants? Use those of pure A and be done.

\textbf{A.} Let us see what that costs. With the ratio frozen at $D_0=D(0)$, the stress condition gives an apparent lattice parameter
\begin{equation}
a_f=\frac{a_\perp+D_0a_\parallel}{1+D_0}.
\end{equation}
Subtract the true $a$, written as $(1+D_0)a/(1+D_0)$:
\begin{equation}
a_f-a=\frac{(a_\perp-a)+D_0\delta}{1+D_0}=\frac{(D_0-D)\,\delta}{1+D_0}.
\label{eq:bias}
\end{equation}
No approximation has been made within this elastic model. With $D_0=0.7692$,
\begin{equation}
a_f-a=\frac{(-0.0742)(-0.0801)}{1.7692}=0.0034\ \text{\AA},
\end{equation}
and dividing by $a_1=0.40$ Å gives an error of $+0.0084$ in $x$. The relaxation comes out as 0.323 instead of 0.332.

The sign can be read off. The film is compressed, and its true $D$ is larger than $D_0$. The frozen model allows too little expansion along the normal, so it assigns the rest to extra B.

\textbf{Q.} Is the error the same for every film of this composition?

\textbf{A.} No. From the definition of $R$, $a_\parallel=a_s+R(a-a_s)$, so
\begin{equation}
\delta=-(1-R)(a-a_s).
\end{equation}
At fixed $x$ the error in $a$ is proportional to $1-R$. It is largest for the coherent film, if $R$ lies between 0 and 1, and zero for the relaxed one, which has no strain for the elastic constants to act on. Formula \eqref{eq:bias} was tested at this composition for $R=0$, 0.332, 0.7 and 1, by solving the frozen stress condition numerically. It agreed within $10^{-10}$ Å.

\textbf{Q.} My alloy has a bowed lattice parameter, so your quadratic is gone. What then?

\textbf{A.} Equation \eqref{eq:P2} still holds for any smooth $a(x)$ and $D(x)$. It can be solved by repeating the frozen calculation with an updated ratio:
\begin{equation}
a(x_{n+1})=\frac{a_\perp+D(x_n)a_\parallel}{1+D(x_n)} .
\end{equation}
To see whether this settles down, differentiate the right side with respect to $D$:
\begin{equation}
\frac{(1+D)a_\parallel-(a_\perp+Da_\parallel)}{(1+D)^2}=\frac{a_\parallel-a_\perp}{(1+D)^2}=\frac{\delta}{1+D}.
\end{equation}
The last step holds at the solution, where $a_\parallel-a_\perp=\delta+D\delta$. A small error in $x_n$ changes $D$ by $D'$ times that error, and a change in $a$ becomes a change in $x$ on division by $a'$. The error is therefore multiplied by $D'\delta/[(1+D)a']$, which is the same $q$ as in \eqref{eq:N}. If $|q|<1$, the iteration converges from a close enough start.

For the example, starting at $x=0$, the iterates are 0.30805, 0.29940, 0.29967 and 0.29966. The first is the frozen answer. The errors alternate in sign because $q<0$.

\textbf{Q.} With bowing, is the root still unique?

\textbf{A.} The counting argument for a quadratic is lost, but another one serves. Let $a'>0$, $C_{11}>0$ and $1+D>0$, and let $P(0)>0>P(1)$. If $q<1$ at every root in the interval, then by \eqref{eq:N} $P$ crosses zero downwards at each of them. A continuous function cannot cross downwards twice without crossing upwards in between, so there is one root. With strong bowing $a'$ may change sign, and then two compositions can share one relaxed lattice parameter. For a fully relaxed film no elastic argument can separate them.

\textbf{Q.} Now the errors. Suppose each coordinate has a standard error of $0.001\ \text{\AA}^{-1}$. You extract two numbers from one peak, so I expect their errors to be linked.

\textbf{A.} They are. Change the cell slightly and require that $P$ stay zero:
\begin{equation}
-N\,dx+C_{11}\,da_\perp+2C_{12}\,da_\parallel=0 .
\end{equation}
With $N=87.39$ GPa Å this gives
\begin{align}
\frac{\partial x}{\partial a_\perp}&=\frac{C_{11}}{N}=\frac{115.02}{87.39}=1.316\ \text{\AA}^{-1},\\
\frac{\partial x}{\partial a_\parallel}&=\frac{2C_{12}}{N}=\frac{97.00}{87.39}=1.110\ \text{\AA}^{-1}.
\end{align}
Differentiating $R$ at fixed $a_s$,
\begin{equation}
dR=\frac{da_\parallel}{a-a_s}-\frac{(a_\parallel-a_s)\,a'\,dx}{(a-a_s)^2}
=\frac{da_\parallel-R\,a'\,dx}{a-a_s}.
\label{eq:dR}
\end{equation}
This gives $\partial R/\partial a_\parallel=7.114$ and $\partial R/\partial a_\perp=-1.457\ \text{\AA}^{-1}$. Finally $da_\parallel=-a_\parallel\,dQ_x/Q_x$ and $da_\perp=-a_\perp\,dQ_z/Q_z$, so, with $Q$ in $\text{\AA}^{-1}$,
\begin{align}
dx&=-1.917\,dQ_x-1.694\,dQ_z,\label{eq:dxQ}\\
dR&=-12.29\,dQ_x+1.875\,dQ_z .\label{eq:dRQ}
\end{align}
For independent errors in the two coordinates, squares add:
\begin{align}
s_x&=0.001\sqrt{1.917^2+1.694^2}=0.0026,\\
s_R&=0.001\sqrt{12.29^2+1.875^2}=0.012 .
\end{align}
The correlation coefficient is
\begin{equation}
\frac{(-1.917)(-12.29)+(-1.694)(1.875)}{\sqrt{1.917^2+1.694^2}\,\sqrt{12.29^2+1.875^2}}=0.64 .
\end{equation}
It is positive because an error in $Q_x$ moves both results the same way, and this outweighs the opposite effect of $Q_z$. Drawing 200\,000 pairs of normally distributed errors and inverting each peak in full gave the same standard errors to two digits.

\textbf{Q.} So the frozen constants were not a small matter after all.

\textbf{A.} In this example their error of 0.0084 in $x$ is about three times the random error. For $R$ the order is reversed, 0.009 against 0.012. Equation \eqref{eq:dR} also shows where the method weakens: the error in $R$ grows as $1/(a-a_s)$ when the film approaches lattice match, while the error in $x$ hardly changes as long as $a'$ is the same. That error scales as $1/a'$, so when film and substrate match because the two end members nearly match, both results suffer. For Al$_{0.3}$Ga$_{0.7}$As on GaAs, with $a'\approx0.008$ Å, the same errors of $0.001\ \text{\AA}^{-1}$ give about 0.14 in $x$.

\textbf{Q.} You quote $x$ to four digits from linear elasticity, at a strain above one percent. What do second-order terms do?

\textbf{A.} One estimate is to let the same stiffnesses act on the Green strain, $E=e+e^2/2$ for a stretch $1+e$. The free surface then requires
\begin{equation}
e_\perp+\tfrac12e_\perp^2=-D\left(e_\parallel+\tfrac12e_\parallel^2\right).
\end{equation}
Try $e_\perp=-De_\parallel+c\,e_\parallel^2$. The second-order terms give $c+D^2/2=-D/2$, so $c=-D(1+D)/2$. The film is less tall than the linear law says, by $aD(1+D)e_\parallel^2/2$. Multiply this change of $a_\perp$ by $C_{11}/N$, which is $1/[(1+D)a']$ when the small $q$ is dropped. If we analyse such a film with the linear formula, the composition is shifted by
\begin{equation}
\Delta x\approx-\frac{aDe_\parallel^2}{2a_1}
=-\frac{5.620(0.8434)(0.01426)^2}{0.80}=-0.0012 .
\end{equation}
The full calculation for the example also gives $-0.0012$ to this accuracy. Third-order elastic constants contribute at the same order in strain and are left out, so this is a scale for the neglected terms and cannot be used as a correction. It supports quoting $x=0.300$ with a random error of 0.003, and no finer.

\textbf{Q.} How far is all this from a real film?

\textbf{A.} The end-member mismatch, $0.40/5.50$ or 7 percent, is close to that between GaAs and InAs. Their elastic ratios are roughly 0.9 and 1.1, so the model's range from 0.77 to 1.13 exaggerates the variation. For Si and Ge the ratios are close, about 0.77 and 0.70 to 0.75 depending on the table. By \eqref{eq:bias}, freezing the ratio then shifts $x$ of a coherent film on Si by only 0.001 to 0.003 at $x=0.3$, and by more at higher Ge content. An assumption that partly relaxed films can break is the absence of tilt. Rotate the film lattice by a small angle $\tau$ in the diffraction plane, so that $dQ_x=\tau Q_z$ and $dQ_z=-\tau Q_x$. With \eqref{eq:dxQ} and \eqref{eq:dRQ},
\begin{align}
dx&=[-1.917(4.419)+1.694(3.208)]\tau=-3.0\,\tau,\\
dR&=[-12.29(4.419)-1.875(3.208)]\tau=-60\,\tau .
\end{align}
An uncorrected tilt of $0.1^\circ$, or 0.00175 rad, shifts $x$ by $-0.005$ but $R$ by about $-0.1$, a third of its value.

\textbf{Q.} Can the tilt be removed without knowing it?

\textbf{A.} To first order in $\tau$, yes, by also measuring $\bar2\bar24$. In fixed axes the two peaks lie at
\begin{equation}
(Q_x+\tau Q_z,\;Q_z-\tau Q_x),\qquad(-Q_x+\tau Q_z,\;Q_z+\tau Q_x).
\end{equation}
Half the difference of the in-plane coordinates is $Q_x$, and the mean of the normal coordinates is $Q_z$.

\textbf{Q.} And if the film relaxes more along $[110]$ than along $[1\bar10]$?

\textbf{A.} Then $a_\parallel$ has two values, $a_1^\parallel$ and $a_2^\parallel$, along those directions. The sum $e_{xx}+e_{yy}$ does not change when the in-plane axes are rotated, and the in-plane shear $e_{xy}$ does not enter $\sigma_{zz}$ of a cubic crystal. So \eqref{eq:P2} holds with $a_\parallel$ replaced by the mean of the two values. A single 224 peak supplies one of them. If they differ by 0.01 Å, the mean is wrong by 0.005 Å and $x$ by $1.110\times0.005=0.006$, twice the random error. A second peak, $2\bar24$, supplies the missing value, and each direction then has its own $R$. The numerical output lists the values used here to more digits.

\section*{Numbers as computed}
\begin{verbatim}
lattice parameters a_A, a_B, a_s: 5.50, 5.90, 5.50 A
C11 for x=0, x=1: 130, 80 GPa
C12 for x=0, x=1: 50, 45 GPa
forward-inverse cases tested: 72
largest error in x or R over these cases: 3.9e-14
224 peak Qx, Qz: 3.208, 4.419 1/A
substrate 224 Qx: 3.2312 1/A
substrate 224 Qz: 4.5696 1/A
a_par: 5.53975 A
a_perp: 5.68743 A
u = a_perp - a_A: 0.18743 A
v = a_par - a_A: 0.03975 A
quadratic A: -24.0000 GPa A
quadratic B: 101.7689 GPa A
quadratic C: 28.3410 GPa A
P(0): 28.3410 GPa A
P(1): -49.4279 GPa A
composition x: 0.29966
rejected root: 3.9407
relaxed film a(x): 5.61986 A
relaxation R: 0.3317
C11(x), C12(x): 115.017, 48.502 GPa
D(0), D(x), D(1): 0.7692, 0.8434, 1.1250
in-plane strain: -1.4255 percent
out-of-plane strain: 1.2022 percent
constant-x slope dQz/dQx at the peak: -1.1316
x from Qz alone if coherent: 0.2559
x from Qz alone if relaxed: 0.4686
frozen D(0): apparent a: 5.62322 A
frozen D(0): error in a: 0.00336 A
frozen D(0): x and error in x: 0.30805, 0.00839
frozen D(0): R and error in R: 0.3226, -0.0090
dD/dx at the solution: 0.2797
iteration error factor q: -0.0304
iterates of x: 0.000000, 0.308054, 0.299404, 0.299668, 0.299660
standard error of each Q: 0.001 1/A
N = -P'(x): 87.3852 GPa A
dx/da_par, dx/da_perp: 1.1101, 1.3162 1/A
dR/da_par, dR/da_perp: 7.1142, -1.4568 1/A
dx/dQx, dx/dQz: -1.9169, -1.6940 A
dR/dQx, dR/dQz: -12.2852, 1.8749 A
standard error of x: 0.00256
standard error of R: 0.01243
correlation of x and R errors: 0.6409
sampled standard errors of x, R: 0.00255, 0.01242
Green-strain shift of x, computed: -0.00115
Green-strain shift of x, leading term: -0.00120
\end{verbatim}
